\section*{Fano Factor of a Double-Barrier Resonance by Scattering and by Counting}

\section{Definitions and conventions}

A level of energy $E_0$ lies between a left electrode $L$ and a right electrode $R$, separated from each by a tunnel barrier. For one spin direction the Hamiltonian is
\begin{equation}
H=E_0d^\dagger d+\sum_{\alpha=L,R}\sum_k\left[\varepsilon_{\alpha k}c^\dagger_{\alpha k}c_{\alpha k}+V_{\alpha k}c^\dagger_{\alpha k}d+V^*_{\alpha k}d^\dagger c_{\alpha k}\right].
\end{equation}
The partial widths and their sum are
\begin{equation}
\Gamma_\alpha=2\pi\sum_k|V_{\alpha k}|^2\delta(E-\varepsilon_{\alpha k}),\qquad \Gamma=\Gamma_L+\Gamma_R .
\end{equation}
They are taken as independent of energy over the bias window $\mu_R<E<\mu_L$. The level is fully inside the window when $\mu_L-E_0$ and $E_0-\mu_R$ are both much larger than $\Gamma$.

The current $I$ is counted positive when electrons move from left to right, with $e>0$. With $\Delta I=I(t)-\langle I\rangle$, the zero-frequency noise and the Fano factor are
\begin{equation}
S=2\int_{-\infty}^{\infty}dt\,\langle\Delta I(t)\Delta I(0)\rangle,\qquad F=\frac{S}{2eI}.
\end{equation}
If $N$ electrons pass in a long time $t$, then $\langle N\rangle=It/e$. The variance of the charge is the double time integral of the current correlation, which grows as $tS/2$. Hence $\mathrm{var}\,N=tS/(2e^2)$ and
\begin{equation}
F=\lim_{t\to\infty}\frac{\mathrm{var}\,N}{\langle N\rangle}. \label{count}
\end{equation}
Independent random transfers have $\mathrm{var}\,N=\langle N\rangle$ and therefore $F=1$. The result to be derived, at zero temperature and in the wide-window limit, is
\begin{equation}
F=\frac{\Gamma_L^2+\Gamma_R^2}{(\Gamma_L+\Gamma_R)^2}. \label{main}
\end{equation}

\section{First derivation: scattering}

\subsection{The transmission}

Let one electron of energy $E$ arrive in electrode state $q$. Its amplitudes $\psi_k$ in the electrodes and $\psi_d$ on the level obey
\begin{equation}
(E-\varepsilon_k)\psi_k=V_k\psi_d,\qquad (E-E_0)\psi_d=\sum_kV_k^*\psi_k .
\end{equation}
With outgoing scattered waves the first equation gives $\psi_k=\delta_{kq}+V_k\psi_d/(E-\varepsilon_k+i0^+)$. Insert this in the second and use $1/(x+i0^+)=\mathcal P(1/x)-i\pi\delta(x)$. The principal part shifts the level by a constant, which is absorbed in $E_0$. The delta function gives $-i\Gamma/2$, so
\begin{equation}
\psi_d=G V_q^*,\qquad G(E)=\frac{1}{E-E_0+i\Gamma/2}.
\end{equation}

Now pass from amplitudes to fluxes. A channel $a$ of length $\ell$ and velocity $v$ ends at the barrier. Its standing waves have density $\rho_a=\ell/(\pi\hbar v)$, and the incoming half of one normalized wave carries the flux $v/(2\ell)=1/(2\pi\hbar\rho_a)$. The flux from the level into channel $b$ is $(2\pi/\hbar)\rho_b|V_b|^2|\psi_d|^2$. Division gives the probability
\begin{equation}
P_{ba}=|w_b|^2|G|^2|w_a|^2,\qquad w_a=\sqrt{2\pi\rho_a}\,V_a .
\end{equation}
The scattered amplitude is linear in both couplings. With the phases of reflection from the closed barriers absorbed in the channel states, the scattering matrix is $1+cG\,ww^\dagger$ with $|c|=1$. Along $w$, where $w^\dagger w=\Gamma$, its eigenvalue $1+cG\Gamma$ must have modulus one at every energy:
\begin{equation}
|E-E_0+i\Gamma/2+c\Gamma|^2=|E-E_0+i\Gamma/2|^2 .
\end{equation}
Expanding the left side leaves $2(E-E_0)\Gamma\,\mathrm{Re}\,c+\Gamma^2\,\mathrm{Im}\,c+\Gamma^2=0$, hence $c=-i$.

The left-to-right block is the outer product $t=-iG\,w_Rw_L^\dagger$. Even with many channels, $tt^\dagger=|G|^2\Gamma_Lw_Rw_R^\dagger$ has a single nonzero eigenvalue,
\begin{equation}
T(E)=\frac{\Gamma_L\Gamma_R}{(E-E_0)^2+\Gamma^2/4}. \label{bw}
\end{equation}
In each electrode one combination of channels couples to the level. The others are fully reflected and carry neither net current nor noise. A single amplitude $t$, with $|t|^2=T$, and a reflection amplitude $r'$ on the right, with $|r'|^2=1-T$, therefore suffice.

\subsection{Current and noise}

Let $a_\alpha(E)$ annihilate an electron arriving from electrode $\alpha$. The electrodes are independent, so
\begin{equation}
\langle a_\alpha^\dagger(E)a_\beta(E')\rangle=\delta_{\alpha\beta}\delta(E-E')f_\alpha(E),
\end{equation}
where $f_\alpha$ is the Fermi function. The outgoing operator on the right is $b=ta_L+r'a_R$. The current is outgoing minus incoming flux:
\begin{equation}
I(t)=\frac eh\iint dE\,dE'\,e^{i(E-E')t/\hbar}\left[b^\dagger(E)b(E')-a_R^\dagger(E)a_R(E')\right].
\end{equation}
Written as $\sum_{\alpha\beta}a_\alpha^\dagger A_{\alpha\beta}a_\beta$, the bracket has at $E=E'$ the elements
\begin{equation}
A_{LL}=T,\quad A_{RR}=|r'|^2-1=-T,\quad A_{LR}=t^*r'=A_{RL}^* .
\end{equation}
The mean is $I=(e/h)\int T(f_L-f_R)\,dE$. For the noise, Wick's theorem leaves one connected pairing,
\begin{equation}
\begin{split}
\langle a_\alpha^\dagger(E_1)&a_\beta(E_2)a_\gamma^\dagger(E_3)a_\delta(E_4)\rangle_c\\
&=\delta_{\alpha\delta}\delta_{\beta\gamma}\,\delta(E_1-E_4)\delta(E_2-E_3)f_\alpha(E_1)[1-f_\beta(E_2)] .
\end{split}
\end{equation}
The time integral gives $\int dt\,e^{i(E_1-E_2)t/\hbar}=h\,\delta(E_1-E_2)$. One factor $h$ cancels against the prefactor $2e^2/h^2$:
\begin{equation}
S=\frac{2e^2}{h}\int dE\sum_{\alpha\beta}|A_{\alpha\beta}|^2f_\alpha(1-f_\beta). \label{thermal}
\end{equation}
At zero temperature $f_\alpha(1-f_\alpha)=0$. The surviving term needs a filled left state and an empty right state, which occur together inside the window. Therefore
\begin{equation}
I=\frac eh\int_{\mu_R}^{\mu_L}T\,dE,\qquad S=\frac{2e^2}{h}\int_{\mu_R}^{\mu_L}T(1-T)\,dE,
\end{equation}
and $F=1-\int T^2dE/\int T\,dE$.

\subsection{The energy integrals}

Set $E-E_0=(\Gamma/2)\tan\theta$. Then $T=T_0\cos^2\theta$, with peak value $T_0=4\Gamma_L\Gamma_R/\Gamma^2$, and $dE=(\Gamma/2)\,d\theta/\cos^2\theta$. The window runs from $-\theta_R$ to $\theta_L$, where
\begin{equation}
\theta_L=\arctan\frac{2(\mu_L-E_0)}{\Gamma},\qquad \theta_R=\arctan\frac{2(E_0-\mu_R)}{\Gamma}.
\end{equation}
With $\cos^2\theta=(1+\cos2\theta)/2$,
\begin{align}
\int T\,dE&=\frac{T_0\Gamma}{2}(\theta_L+\theta_R),\\
\int T^2dE&=\frac{T_0^2\Gamma}{4}\left[\theta_L+\theta_R+\frac{\sin2\theta_L+\sin2\theta_R}{2}\right].
\end{align}
Their ratio gives the Fano factor for any window:
\begin{equation}
F=1-T_0\left[\frac12+\frac{\sin2\theta_L+\sin2\theta_R}{4(\theta_L+\theta_R)}\right]. \label{window}
\end{equation}
For a level deep inside the window both angles tend to $\pi/2$ and the sines vanish. Then
\begin{equation}
I=\frac e\hbar\frac{\Gamma_L\Gamma_R}{\Gamma},\qquad F=1-\frac{T_0}{2}=1-\frac{2\Gamma_L\Gamma_R}{\Gamma^2}. \label{scatresult}
\end{equation}
Since $\Gamma^2-2\Gamma_L\Gamma_R=\Gamma_L^2+\Gamma_R^2$, this is Eq.~(\ref{main}). Substituting $4\Gamma_L\Gamma_R=\Gamma^2-(\Gamma_L-\Gamma_R)^2$ gives
\begin{equation}
F=\frac12+\frac{(\Gamma_L-\Gamma_R)^2}{2\Gamma^2}. \label{minimum}
\end{equation}
The square is nonnegative and vanishes only for equal widths. The minimum is therefore one half, at $\Gamma_L=\Gamma_R$.

At that minimum the peak transmission is one, and an electron at $E=E_0$ contributes no noise. The noise comes from the flanks, where $T$ lies between zero and one. In the opposite limit $\Gamma_L\ll\Gamma_R$, Eq.~(\ref{scatresult}) gives $F\simeq1-2\Gamma_L/\Gamma_R$: one barrier limits the flow, and the transfers approach independent events.

\subsection{What a finite window changes}

For edges at equal distance $W\gg\Gamma$ from the level, $\theta_L=\theta_R\simeq\pi/2-\Gamma/(2W)$ and $\sin2\theta_L\simeq\Gamma/W$. To leading order Eq.~(\ref{window}) becomes
\begin{equation}
F\simeq1-\frac{T_0}{2}-\frac{T_0\Gamma}{2\pi W}. \label{correction}
\end{equation}
The correction is negative because the window cuts off weakly transmitting tails, whose own Fano factor is close to one. One half is thus the minimum of the wide-window limit and not a lower bound at finite bias. For equal widths and $W=10\Gamma$, numerical integration of $T$ and $T^2$ gives $F=0.4836$; Eq.~(\ref{correction}) gives $0.5-1/(20\pi)=0.484$.

If the level sits at $\mu_L$ with $\mu_R$ far below, then $\theta_L=0$ and $\theta_R\to\pi/2$. Half of the symmetric resonance is used, the current is halved, and $F$ keeps its wide-window value. Once the level has moved above $\mu_L$ by many widths, $T$ is small throughout the window and $F\to1$.

\section{Second derivation: counting fillings and emptyings}

\subsection{The rates}

Suppose the level is occupied and the right electrode offers empty states around $E_0$. Let $a(t)$ be the amplitude on the level and $b_k(t)$ that in right state $k$, with $b_k(0)=0$. Then
\begin{equation}
i\hbar\dot a=E_0a+\sum_kV_k^*b_k,\qquad i\hbar\dot b_k=\varepsilon_kb_k+V_ka .
\end{equation}
Solving the second equation and inserting it in the first gives
\begin{equation}
i\hbar\dot a=E_0a-\frac i\hbar\int_0^tK(t-s)a(s)\,ds,\quad K(\tau)=\int d\varepsilon\,\frac{\Gamma_R}{2\pi}e^{-i\varepsilon\tau/\hbar}.
\end{equation}
The available states reach at least a distance $W$ from $E_0$ on either side, so $K$ lasts for about $\hbar/W$. This is short compared with $\hbar/\Gamma$, and $K$ acts as $\hbar\Gamma_R\delta(\tau)$. Half of the delta function lies in the integration range, hence
\begin{equation}
\dot a=-\left(\frac{iE_0}{\hbar}+\frac{\Gamma_R}{2\hbar}\right)a .
\end{equation}
The probability $|a|^2$ decays at the rate $k_R=\Gamma_R/\hbar$. The same argument for a hole on the level, which can leave only into the filled left electrode, gives the filling rate $k_L=\Gamma_L/\hbar$. Return to the left is blocked by filled states, and no electrons are available from the right.

\subsection{The counting statistics}

Let $P_0(n,t)$ and $P_1(n,t)$ be the probabilities that the level is empty or occupied after $n$ electrons have left to the right. Emptying raises $n$ by one:
\begin{align}
\dot P_0(n)&=-k_LP_0(n)+k_RP_1(n-1),\\
\dot P_1(n)&=k_LP_0(n)-k_RP_1(n).
\end{align}
Multiply by $e^{\chi n}$ and sum over $n$. The two sums evolve with the matrix
\begin{equation}
M(\chi)=\begin{pmatrix}-k_L&k_Re^\chi\\k_L&-k_R\end{pmatrix}.
\end{equation}
At $\chi=0$ its eigenvalues are $0$ and $-(k_L+k_R)$. At long times the branch $\lambda(\chi)$ that starts from zero dominates, and $\ln\langle e^{\chi N}\rangle\simeq\lambda(\chi)t$. The first two derivatives at $\chi=0$ give $\langle N\rangle=\lambda't$ and $\mathrm{var}\,N=\lambda''t$, up to constants that do not grow with $t$.

The condition $\det(M-\lambda)=0$ reads
\begin{equation}
\lambda^2+(k_L+k_R)\lambda=k_Lk_R(e^\chi-1).
\end{equation}
Differentiate once and twice, then set $\chi=\lambda=0$:
\begin{equation}
(k_L+k_R)\lambda'=k_Lk_R,\qquad 2\lambda'^2+(k_L+k_R)\lambda''=k_Lk_R .
\end{equation}
The first relation reproduces the current of Eq.~(\ref{scatresult}). Replacing $k_Lk_R$ in the second by $(k_L+k_R)\lambda'$ and dividing by $(k_L+k_R)\lambda'$ gives
\begin{equation}
F=\frac{\lambda''}{\lambda'}=1-\frac{2\lambda'}{k_L+k_R}=1-\frac{2k_Lk_R}{(k_L+k_R)^2}=\frac{\Gamma_L^2+\Gamma_R^2}{\Gamma^2}. \label{rateF}
\end{equation}

One cycle consists of a wait for filling and a wait for emptying. They are independent and exponential, with means $1/k_L$ and $1/k_R$ and variances $1/k_L^2$ and $1/k_R^2$. The squared relative spread of the cycle time is
\begin{equation}
\frac{1/k_L^2+1/k_R^2}{(1/k_L+1/k_R)^2}=\frac{k_L^2+k_R^2}{(k_L+k_R)^2}=F .
\end{equation}
Noise is reduced because an occupied level must empty before it fills again. The reduction is greatest when neither wait dominates the cycle.

\section{What each derivation assumes}

The scattering derivation requires noninteracting electrons and elastic, coherent passage. In return it covers finite windows and temperatures. The counting derivation needs the wide window from the start, since its rates have no memory, and it cannot give Eq.~(\ref{correction}). It needs no phase relation between entry and exit. Agreement of the two shows that one half is not evidence of coherent transport.

The counting argument also admits strong charging. Two independent spin directions double both $I$ and $S$ and leave $F$ unchanged. If charging forbids a second electron, either spin may enter the empty level but one electron is present to leave. Then $k_L$ becomes $2\Gamma_L/\hbar$ and
\begin{equation}
F=\frac{4\Gamma_L^2+\Gamma_R^2}{(2\Gamma_L+\Gamma_R)^2}. \label{blocked}
\end{equation}
The minimum is still one half, but it moves to $\Gamma_R=2\Gamma_L$.

\section{A defect level in an HfO$_2$ film}

Consider one defect in a $3.0$~nm HfO$_2$ film between TiN electrodes at $1.2$~V. Rough values are a barrier $\phi=2.2$~eV, a defect depth of $2.2$~eV below the local conduction edge, and a tunnelling mass $m=0.15\,m_e$. The potential slope is $\eta=1.2/3.0=0.4$~eV/nm. With energies measured from $\mu_L$, a defect at distance $x$ from the left electrode has $E_0=-\eta x$. At $x=1.5$~nm this is $-0.6$~eV, so each window edge is $0.6$~eV away.

The widths are modelled as an attempt energy, roughly $1$~eV for both sides, times $\exp(-2\int\kappa\,dx)$ with $\hbar\kappa=\sqrt{2m(\phi-\eta x-E_0)}$. In this integral $x$ runs through the film, while $E_0$ stays fixed at the energy of the defect. If the barrier above the level falls from $\phi_1$ to $\phi_2$ across a section, then
\begin{equation}
2\int\kappa\,dx=\frac{4\sqrt{2m}}{3\hbar\eta}\left(\phi_1^{3/2}-\phi_2^{3/2}\right).
\end{equation}
On the left it falls from $2.8$ to $2.2$~eV, giving $9.41$; on the right from $2.2$ to $1.6$~eV, giving $8.20$. Hence $\Gamma_L=0.0822$~meV, $\Gamma_R=0.2756$~meV and $\Gamma=0.3578$~meV. Per spin,
\begin{align}
I&=\frac e\hbar\,\frac{0.0822\times0.2756}{0.3578}\ \text{meV}=15.4\ \text{nA},\\
F&=\frac{0.0822^2+0.2756^2}{0.3578^2}=0.646,
\end{align}
and $S=2eIF=3.19\times10^{-27}$~A$^2$/Hz. The common attempt energy sets the scale of the current and cancels in $F$, but only because it is assumed equal on both sides. For a point defect in the same barrier, matched to free-electron electrodes with Fermi energies of $5$ or $11$~eV in one or three dimensions, the two prefactors differ by up to about $15\%$ and $F$ lies between $0.63$ and $0.67$; at $x=1.2$~nm it lies between $0.81$ and $0.88$. Since it is only a rough value, the widths and the current are order-of-magnitude estimates; the further digits serve only to let the arithmetic be followed.

At fixed bias and defect depth, position matters strongly: $F=0.83$ at $x=1.2$~nm and $0.98$ at $1.8$~nm. The widths agree at $1.40$~nm, where $F=0.50$. This point lies left of the centre because the barrier above the level is higher on the left.

The window correction is $-7\times10^{-5}$. Numerical integration of Eq.~(\ref{thermal}) at $300$~K also gives $0.646$, since both edges lie far from the level compared with $k_BT=26$~meV. If a second electron is excluded, Eq.~(\ref{blocked}) lowers $F$ to $0.53$.

Real defects of this kind break the elastic assumption, because the lattice relaxes when the charge changes. Take a rough phonon energy $\hbar\omega=45$~meV and relaxation energy $0.8$~eV, so that $g=0.8/0.045=17.8$. At zero temperature, with full relaxation between transfers, $n$ phonons are emitted with weight $e^{-g}g^n/n!$. An electron then enters from energy $E_0+n\hbar\omega$ and leaves at $E_0-n\hbar\omega$, where $E_0$ now denotes the level without phonon emission. The window allows $n\le13$. Summing the weighted widths gives $0.0362$~meV on the left and $0.0149$~meV on the right. The order of the widths is reversed, because entry occurs under a lower barrier and exit under a higher one. Equation~(\ref{rateF}) with these rates gives $F=0.59$, and the current per spin falls to $2.6$~nA. This current rests on the tail of the phonon weights that the window admits: a relaxation energy of $0.5$ or $1.0$~eV gives $14$ or $0.4$~nA, while $F$ stays between $0.54$ and $0.60$.

Direct tunnelling through the whole film runs in parallel. Take free-electron electrodes, let $E$ be the energy of motion normal to the film, and suppose that the transverse energy is the same in the film as in the electrodes. The current density at zero temperature, with both spins, is then
\begin{equation}
J=\frac{em_e}{2\pi^2\hbar^3}\int dE\,\left[(\mu_L-E)_+-(\mu_R-E)_+\right]e^{-2\int_0^{3\,\mathrm{nm}}\kappa\,dx},
\end{equation}
where $(y)_+=\max(y,0)$ and $\kappa$ is taken at energy $E$. If the light mass in the film also governed the transverse motion, conserved transverse momentum would raise the barrier and lower $J$. The bare exponential also omits the prefactor from the two interfaces, which for this mass step raises $J$ by a factor of three to four at electrode Fermi energies of $5$ to $11$~eV. The two omissions act in opposite directions, so the estimate is good only to a factor of a few; with both restored, $J$ is about half the bare value over this range of Fermi energies. Numerical integration gives $269$~A/cm$^2$, far more than a storage capacitor could tolerate. Through $10$~nm $\times$ $10$~nm this is $0.27$~nA. Added as independent noise with $F=1$ to the elastic current of one spin, it raises the total to
\begin{equation}
F=\frac{0.646\times15.4+0.27}{15.4+0.27}=0.65 .
\end{equation}
The field of $4$~MV/cm is about two thirds of a rough breakdown field of $6$~MV/cm, so this is a stressed film. Each correction was evaluated separately, and the shifts do not add. Charging and lattice relaxation each lower $F$ when taken alone, but doubling $k_L$ in the zero-temperature relaxed rates gives $F=0.72$, above the elastic value. For the elastic level, temperature and the finite window hardly alter $F$. With lattice relaxation, thermal phonons and the broadened Fermi edges at $300$~K change it from $0.59$ to $0.57$.
